# Linear WKB connection formulas at the top of a barrier

## Problem

A particle of mass $m$ and energy $E$ arrives from the left at a smooth one-dimensional barrier $V(x)$ whose top lies above $E$. The turning points are $a<b$, and

$$k=\frac{\sqrt{2m(E-V)}}{\hbar},\qquad \kappa=\frac{\sqrt{2m(V-E)}}{\hbar},\qquad \theta=\int_a^b\kappa\,dx .$$

The time factor is $e^{-iEt/\hbar}$, so a phase that grows with $x$ describes motion to the right.

1. Join the WKB waves through the barrier with the linear connection formulas, keeping the small exponential. Find the transmission $T_{\rm lin}(\theta)$ and extrapolate it to $\theta=0$.
2. Solve the parabolic barrier $V=V_0-\tfrac12m\Omega^2x^2$ without the WKB approximation. What is its transmission at $E=V_0$?
3. Explain the difference between the two values.
4. A hole in monolayer WSe2 crosses the ungated gap between a contact region and a gated channel. Model the hump as $V_0(1-x^2/w^2)$, hole energy counted upward, with $V_0=0.20$ eV, $w=5$ nm and $m=0.4$ electron masses. How far below the top does the difference matter?

## Hints

- **Part 1.** Begin on the right, where there is only an outgoing wave, and work leftwards. Inside the barrier, the actions measured from the two turning points add up to $\theta$.
- **Part 2.** The barrier is symmetric. Find the phases of the even and odd solutions at large distance. Only their difference matters.
- **Part 3.** Expand both results in $q=e^{-2\theta}$. Then compare the distance between the turning points with the length over which an Airy function changes.

## Solution

### 1. Joining through the barrier

Near a turning point, replace $V$ by its tangent of slope magnitude $F$. With $s$ the distance into the allowed side in units of the Airy length $\ell=(\hbar^2/2mF)^{1/3}$, the Schrödinger equation becomes $\psi''=-s\psi$, with solutions $\mathrm{Ai}(-s)$ and $\mathrm{Bi}(-s)$. Let $\varphi=\int k\,dx$ and $w_t=\int\kappa\,dx$ be measured away from the turning point, both positive. The standard large-argument forms are, up to a common constant,

$$\mathrm{Ai}:\ \frac{e^{-w_t}}{2\sqrt\kappa}\leftrightarrow\frac{\sin(\varphi+\pi/4)}{\sqrt k},\qquad
\mathrm{Bi}:\ \frac{e^{w_t}}{\sqrt\kappa}\leftrightarrow\frac{\cos(\varphi+\pi/4)}{\sqrt k}.$$

These are the linear connection formulas. Using them in both directions is formal: the growing form has relative corrections of order $1/w_t$, which can hide a decaying term beside it.

On the right, take the outgoing wave

$$\frac{e^{i(\varphi_b+\pi/4)}}{\sqrt k}=\frac{\cos(\varphi_b+\pi/4)+i\sin(\varphi_b+\pi/4)}{\sqrt k}.$$

Inside the barrier it continues as $\left[e^{w_b}+\tfrac i2e^{-w_b}\right]/\sqrt\kappa$. Since $w_b=\theta-w_a$, this equals

$$\frac{1}{\sqrt\kappa}\left[e^{\theta}e^{-w_a}+\tfrac i2e^{-\theta}e^{w_a}\right].$$

At $a$, the decaying factor $e^{-w_a}$ connects to twice the sine, and $e^{w_a}$ to the cosine. With $\Phi=\varphi_a+\pi/4$, the wave on the left is

$$\frac1{\sqrt k}\left[2e^\theta\sin\Phi+\tfrac i2e^{-\theta}\cos\Phi\right].$$

Here $\varphi_a=\int_x^a k\,dx'$ decreases as $x$ increases, so $e^{-i\Phi}$ is the incident wave. Insert $\sin\Phi=\tfrac i2(e^{-i\Phi}-e^{i\Phi})$ and $\cos\Phi=\tfrac12(e^{i\Phi}+e^{-i\Phi})$:

$$\frac1{\sqrt k}\left[i\left(e^\theta+\tfrac14e^{-\theta}\right)e^{-i\Phi}-i\left(e^\theta-\tfrac14e^{-\theta}\right)e^{i\Phi}\right].$$

A wave $Ae^{\pm i\varphi}/\sqrt k$ carries a flux of magnitude $\hbar|A|^2/m$. The transmitted amplitude is 1, hence

$$T_{\rm lin}=\frac1{\left(e^\theta+\frac14e^{-\theta}\right)^2},\qquad
R_{\rm lin}=\left(\frac{e^\theta-\frac14e^{-\theta}}{e^\theta+\frac14e^{-\theta}}\right)^2 .$$

Setting $\theta=0$ gives

$$T_{\rm lin}(0)=\frac1{(5/4)^2}=\frac{16}{25},\qquad R_{\rm lin}(0)=\left(\frac{3/4}{5/4}\right)^2=\frac9{25}.$$

The sum is 1. In fact $R_{\rm lin}+T_{\rm lin}=1$ for every $\theta$, because

$$\left(e^\theta+\tfrac14e^{-\theta}\right)^2-\left(e^\theta-\tfrac14e^{-\theta}\right)^2=4\cdot e^\theta\cdot\tfrac14e^{-\theta}=1 .$$

Flux conservation therefore gives no warning that the extrapolation may be wrong.

### 2. The parabola

Put $x=\xi\sqrt{\hbar/m\Omega}$ and $\varepsilon=(E-V_0)/\hbar\Omega$. Then

$$\psi''+(\xi^2+2\varepsilon)\psi=0 .$$

Write $\psi=e^{-i\xi^2/2}f$, which gives $f''-2i\xi f'+(2\varepsilon-i)f=0$. With $z=i\xi^2$, the derivatives are $f'=2i\xi f_z$ and $f''=2if_z+4izf_{zz}$. Division by $4i$ yields Kummer's equation,

$$zf_{zz}+\left(\tfrac12-z\right)f_z-\left(\tfrac14+\tfrac{i\varepsilon}2\right)f=0 .$$

The even and odd solutions are

$$\psi_e=e^{-i\xi^2/2}M\!\left(\tfrac14+\tfrac{i\varepsilon}2,\tfrac12,i\xi^2\right),\quad
\psi_o=\xi e^{-i\xi^2/2}M\!\left(\tfrac34+\tfrac{i\varepsilon}2,\tfrac32,i\xi^2\right).$$

Both are real, since they solve a real equation with real values and slopes at $\xi=0$. At large distance they can be scaled to

$$\psi_e\to\frac{\cos(S+\delta_e)}{\sqrt{|\xi|}},\qquad \psi_o\to\mathrm{sgn}(\xi)\frac{\cos(S+\delta_o)}{\sqrt{|\xi|}},\qquad S=\frac{\xi^2}2+\varepsilon\ln|\xi| .$$

Form $\psi=e^{i\delta_e}\psi_e-e^{i\delta_o}\psi_o$.

- On the right, the coefficient of the incoming wave $e^{-iS}$ is $\tfrac12(1-1)=0$.
- On the left, where $\psi_o$ changes sign, it is $\tfrac12(1+1)=1$.
- The outgoing coefficient on the right is $t=\tfrac12(e^{2i\delta_e}-e^{2i\delta_o})$.

Therefore

$$T=|t|^2=\sin^2(\delta_e-\delta_o).$$

The phases follow from the part of the large-$z$ form of $M(a,b,z)$ that contains $e^z$, namely $\Gamma(b)e^zz^{a-b}/\Gamma(a)$. Multiplied by $e^{-i\xi^2/2}$, it is the outgoing wave. Since $z=\xi^2e^{i\pi/2}$, the factor $z^{a-b}$ contributes the constant phase $-\pi/8$ for the even solution and $-3\pi/8$ for the odd one:

$$\delta_e-\delta_o=\frac\pi4-\arg\Gamma\!\left(\tfrac14+\tfrac{i\varepsilon}2\right)+\arg\Gamma\!\left(\tfrac34+\tfrac{i\varepsilon}2\right).$$

Let $y=\pi\varepsilon/2$. The reflection formula reads

$$\Gamma\!\left(\tfrac14+\tfrac{i\varepsilon}2\right)\Gamma\!\left(\tfrac34-\tfrac{i\varepsilon}2\right)=\frac{\pi}{\sin(\pi/4+iy)},\qquad
\sin\!\left(\tfrac\pi4+iy\right)=\frac{\cosh y+i\sinh y}{\sqrt2}.$$

Taking arguments, and using the fact that conjugation reverses the argument of the second gamma function, gives $\delta_e-\delta_o=\pi/4+\chi$ with $\tan\chi=\tanh y$. Thus

$$T=\frac{1+\sin2\chi}2=\frac12\left(1+\frac{2\tanh y}{1+\tanh^2y}\right)=\frac{1+\tanh\pi\varepsilon}2=\frac1{1+e^{-2\pi\varepsilon}} .$$

At the top $\varepsilon=0$, the two phases differ by $\pi/4$, and $T=\tfrac12$.

To compare with part 1, compute the action. The turning points are $\pm x_t$ with $x_t^2=2(V_0-E)/m\Omega^2$, so

$$\theta=\frac{m\Omega}\hbar\int_{-x_t}^{x_t}\!\sqrt{x_t^2-x^2}\,dx=\frac{\pi m\Omega x_t^2}{2\hbar}=\frac{\pi(V_0-E)}{\hbar\Omega}=-\pi\varepsilon ,$$

and the exact parabolic result is $T=1/(1+e^{2\theta})$.

### 3. Why the values differ

In terms of $q=e^{-2\theta}$,

$$T_{\rm lin}=\frac q{(1+q/4)^2}=q\left(1-\frac q2+\dots\right),\qquad T=\frac q{1+q}=q(1-q+\dots).$$

The leading term agrees. The first correction does not: the small exponential kept in part 1 supplies only half of it. Dropping that exponential makes the error larger: $T\approx q$ is too high by the factor $1+q$, which reaches 2 at the top.

The ratio $T_{\rm lin}/T=(1+q)/(1+q/4)^2$ has a derivative proportional to $\tfrac12-\tfrac q4$, which is positive for $0\le q\le1$. The relative error thus grows steadily towards the top, where the ratio is $2\times16/25=1.28$.

The cause lies in the joining, in two ways. Even for a thick barrier, the linear formulas do not reliably give the correction of relative order $q$, because the small exponential can be hidden by corrections to the growing one. There $q$ is tiny and this particular error hardly shows, although for barriers other than the parabola the leading term $q$ itself can need a larger correction. Near the top $q$ is no longer small, and the joining itself loses its basis: it needs a region inside the barrier where the large-argument Airy forms hold for both turning points, so the region must lie more than about one Airy length from each. For the parabola $F=m\Omega^2x_t$, and

$$\left(\frac{2x_t}\ell\right)^3=8x_t^3\,\frac{2m^2\Omega^2x_t}{\hbar^2}=16\left(\frac{m\Omega x_t^2}\hbar\right)^2=\left(\frac{8\theta}\pi\right)^2 .$$

The separation in Airy lengths is $(8\theta/\pi)^{2/3}$, which vanishes with $\theta$. Near the top the required region does not exist, and $16/25$ is the value of a formula outside its range.

### 4. The WSe2 hump

Matching $V_0/w^2=\tfrac12m\Omega^2$ gives $\Omega=\sqrt{2V_0/m}/w=8.39\times10^{13}\ \mathrm{s^{-1}}$ and $\hbar\Omega=55.2$ meV. At 10 meV below the top,

$$\theta=\frac{10\pi}{55.2}=0.569,\qquad q=e^{-1.138}=0.3205,$$

$$T_{\rm lin}=\frac{0.3205}{(1.0801)^2}=0.275,\qquad T=\frac{0.3205}{1.3205}=0.243 .$$

The linear formula is 13% too high relative to the parabolic result, with the turning points 1.3 Airy lengths apart. The excess is 5% at 20 meV and 0.2% at 50 meV, where the separation is 3.7 Airy lengths. For this parabola, the difference matters within about 20 meV of the top. Direct integration of the Schrödinger equation for the parabola agrees with $T$ at all these energies. These values are for the parabola continued without end. If the hump is cut off at $|x|=w$ and joined to flat regions, the two kinks reflect, and direct integration gives 0.531 at the top, 0.275 at 10 meV, 0.104 at 20 meV and 0.0029 at 50 meV, against 0.500, 0.243, 0.093 and 0.0034. Below the top, these shifts are as large as the difference between the two formulas or larger.

**The real contact.** The inputs are rough typical values, and the hump's shape is assumed.

- *Flanks.* A real hump flattens out. For $V_0/\cosh^2(x/w)$, with the same height and top curvature, numerical integration gives 0.527 at the top instead of 0.5. The quartic term, taken at the quantum length $\sqrt{\hbar/m\Omega}=1.9$ nm and compared with $\hbar\Omega$, is of order $1/g$, where $g=w\sqrt{2mV_0}/\hbar=7.2$. Doubling $g$ twice lowers the value to 0.514 and 0.507, consistent with $\tfrac12$ as the leading semiclassical value for a quadratic top. The flanks also matter below the top. At 20 meV down, this hump transmits 0.097, while its own action $\theta=1.17$ gives 0.092 from the linear formula and 0.088 from $1/(1+e^{2\theta})$. Both formulas fall short there, by 0.005 and 0.009, more than the 0.004 that separates them, and the linear one is the closer. The statement that the linear formula is too high within about 20 meV of the top therefore belongs to the parabola, not to every hump.
- *Mass.* Masses of 0.3 and 0.5 change $T$ at 20 meV from 0.093 to 0.122 and 0.073. The parabolic value at the top does not depend on mass.
- *Scattering.* The calculation above assumes that carriers cross without collisions, which is doubtful at 300 K. A rough mobility of 100 cm²/Vs gives a scattering time of 23 fs and a mean free path $\lambda\approx2.4$ nm, shorter than the 10 nm base of the hump. Take a one-dimensional picture, in which a carrier leaves each collision moving forwards or backwards with equal chance. Half of the collisions then reverse it, and right- and left-going fluxes exchange at a rate $1/(2\lambda)$ per length. Their difference $J$ is constant and the right-going flux falls linearly, from $J(1+L/2\lambda)$ to $J$. For carriers of a single speed, a flat stretch of $L=10$ nm would then pass a fraction $2\lambda/(2\lambda+L)\approx0.33$. With the same speed and scattering time, directions spread over the plane of the layer make this fraction somewhat smaller. For carriers with the same speed at the top, the hump loses less than this flat stretch: its slopes speed them up, so they spend less time within its base and collide less often. Still, the time scale for leaving the top, $1/\Omega=12$ fs, is comparable with the scattering time. Collisions cannot be neglected, and the coherent values above do not predict a contact resistance.

## Two variations

### A. A tilting field

Add a uniform force term $-Gx$ to the parabola. Completing the square,

$$V_0-\frac{V_0x^2}{w^2}-Gx=V_0+\frac{G^2w^2}{4V_0}-\frac{V_0}{w^2}\left(x+\frac{Gw^2}{2V_0}\right)^2 .$$

The curvature is unchanged, so the transmission is still $\tfrac12$ at the new top. For 0.05 MV/cm, $Gw=0.025$ eV and the top rises by $(0.025)^2/0.80$ eV $=0.78$ meV. At the old top energy,

$$T=\frac1{1+e^{2\pi(0.78)/55.2}}=0.478 .$$

### B. Thermal current over and through the hump

For nondegenerate carriers and a barrier that depends on $x$ alone, velocity times density of states is constant in one dimension. The current is then proportional to $\int T(E)e^{-E/k_BT_0}dE$, with $T_0$ the temperature. Divide by the classical value, which has $T=1$ above the top and 0 below. With $y=(E-V_0)/k_BT_0$ and $\alpha=\hbar\Omega/2\pi k_BT_0$,

$$\frac J{J_{\rm cl}}=\int_{-\infty}^{\infty}\frac{e^{-y}\,dy}{1+e^{-y/\alpha}}=\alpha\int_0^\infty\frac{u^{\alpha-1}}{1+u}\,du=\frac{\pi\alpha}{\sin\pi\alpha},\qquad 0<\alpha<1,$$

where $u=e^{-y/\alpha}$ and the last integral is a standard beta integral. For $\alpha\ge1$ it diverges at low energy, and the finite depth of the real barrier must be used.

At 300 K, $\alpha=55.2/(2\pi\times25.85)=0.340$ and $J/J_{\rm cl}=1.22$. Using $T_{\rm lin}$ below the top, with the parabolic result kept above it, gives 1.27, about 4% more current. The 28% error at the top is diluted for two reasons: it fades within about 20 meV below the top, and the current carried above the top is the same in both calculations.

## Computed values

```
INPUTS (rough typical values)
barrier height V0 = 0.20 eV
half-width w = 5.0 nm
hole mass = 0.40 electron masses
temperature = 300 K
band gap = 1.6 eV
mobility = 100 cm2/Vs
DERIVED SCALES
Omega = 8.388e+13 1/s
hbar*Omega = 55.21 meV
sqrt(hbar/(m Omega)) = 1.86 nm
strength g = 7.245
LIMIT OF ZERO ACTION
T from Airy values = 0.6400
R from Airy values = 0.3600
T linear formula = 0.6400
T exact parabola = 0.5000
even-odd phase difference / pi = 0.2500
first-correction coefficient, linear = 0.500
same, numerical parabola = 0.958 at q = 0.0432
TABLE: u = V0-E in meV; sep = turning-point gap / Airy length
u  theta  sep  T_lin  T_par  T_num  T_lin/T_par
   0 0.0000 0.000 0.64000 0.50000 0.50000 1.2800
   2 0.1138 0.438 0.55390 0.44334 0.44334 1.2494
   5 0.2845 0.807 0.43441 0.36146 0.36146 1.2018
  10 0.5690 1.281 0.27466 0.24267 0.24267 1.1318
  20 1.1381 2.033 0.09760 0.09312 0.09312 1.0482
  50 2.8452 3.744 0.00337 0.00337 0.00337 1.0017
NEGLECTED EFFECTS
T at top, sech^2 barrier, strength 1g = 0.5271
T at top, sech^2 barrier, strength 2g = 0.5136
T at top, sech^2 barrier, strength 4g = 0.5068
same at strength g, two-band dispersion = 0.5221
T_par at u = 20 meV, mass 0.3 = 0.1223
T_par at u = 20 meV, mass 0.5 = 0.0728
tilting field = 0.05 MV/cm
rise of top by tilt = 0.781 meV
T at old top energy with tilt = 0.4778
thermal energy = 25.85 meV
alpha = hbar*Omega/(2 pi kT) = 0.3399
current / classical over-barrier current = 1.2187
same, T_lin used below the top = 1.2652
degeneracy error at top, Fermi level at base = 4.4e-04
largest barrier field = 0.80 MV/cm
barrier height / band gap = 0.125
scattering time = 22.7 fs
1/Omega = 11.9 fs
mean free path (rms 1D speed) = 2.42 nm
```
